# Source-Drain Tunnelling in a Tilted Valley: Phase, Energy Shift and Mass: test program

```python
# Result under test: for a parabolic valley with uniform inverse-mass tensor W
# (units 1/m0), potential V(x) and fixed transverse wavevector kt = (ky, kz),
#   psi(x) = exp(-i b x) phi(x),   b = (W_xt . kt) / W_xx,
# where phi obeys the 1D equation with mass 1/W_xx and energy Ex = E - Et,
#   Et = C kt.(M_tt)^-1.kt,  M = W^-1,  C = hbar^2/(2 m0).
# Decay rate under a barrier: kappa = sqrt((V - Ex) / (C W_xx)).
# Energies in eV, lengths in nm, wavevectors in 1/nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar, brentq
from scipy.spatial.transform import Rotation

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18


def scatter(W, kt, E, V, L, drain=0.0, rtol=1e-10):
    """Integrate the original equation, first derivative included.
    Returns T and psi(L)/(incident amplitude at x=0)."""
    wxx, g = W[0, 0], W[0, 1:] @ kt
    s = kt @ W[1:, 1:] @ kt

    def lead(v):
        r = np.roots([wxx, 2 * g, s - (E - v) / C])
        assert np.max(np.abs(np.imag(r))) < 1e-12
        return np.sort(np.real(r))

    k_back, k_in = lead(0.0)
    k_out = lead(drain)[1]

    def rhs(x, y):
        return [y[1], (-2j * g * y[1] + (s + (V(x) - E) / C) * y[0]) / wxx]

    sol = solve_ivp(rhs, (L, 0.0), np.array([1.0, 1j * k_out], complex),
                    method="DOP853", rtol=rtol, atol=1e-12)
    assert sol.success
    p, dp = sol.y[:, -1]
    A = (dp - 1j * k_back * p) / (1j * (k_in - k_back))
    T = (wxx * k_out + g) / (wxx * k_in + g) / abs(A)**2
    return T, 1 / A


def transverse_energy(W, kt):
    M = np.linalg.inv(W)
    return C * kt @ np.linalg.inv(M[1:, 1:]) @ kt


def flat_amplitude(q, kappa, L):
    return 1 / (np.cosh(kappa * L)
                + 0.5j * (kappa / q - q / kappa) * np.sinh(kappa * L))


def flat_T(mass, Ex, V0, L):
    """Flat-barrier transmission for a 1D mass in units of m0."""
    q = np.sqrt(mass * Ex / C)
    kappa = np.sqrt(mass * (V0 - Ex) / C + 0j)
    return np.abs(flat_amplitude(q, kappa, L))**2


def check_valley(W, kt, E, V0, L):
    """Compare definition and reduced formula for one valley."""
    Et = transverse_energy(W, kt)
    b = W[0, 1:] @ kt / W[0, 0]
    mass = 1 / W[0, 0]
    q = np.sqrt(mass * (E - Et) / C)
    kappa = np.sqrt(mass * (V0 - E + Et) / C)

    def band(kx):
        k = np.array([kx, kt[0], kt[1]])
        return C * k @ W @ k

    assert abs(minimize_scalar(band).fun - Et) < 1e-9
    roots = np.roots([W[0, 0], 2 * W[0, 1:] @ kt,
                      kt @ W[1:, 1:] @ kt + (V0 - E) / C])
    assert np.allclose(roots.real, -b, atol=1e-9)
    assert np.allclose(np.sort(roots.imag), [-kappa, kappa], atol=1e-9)
    T, amp = scatter(W, kt, E, lambda x: V0, L)
    ref = np.exp(-1j * b * L) * flat_amplitude(q, kappa, L)
    assert abs(amp / ref - 1) < 1e-6
    assert abs(T / abs(ref)**2 - 1) < 1e-6
    return Et, b, q, kappa, T


# Generic valley: three unequal masses, tilted about all axes
R = Rotation.from_euler("xyz", [0.4, 0.7, 1.1]).as_matrix()
W_gen = R @ np.diag(1 / np.array([0.2, 0.5, 1.3])) @ R.T
kt_gen = np.array([0.25, -0.35])
check_valley(W_gen, kt_gen, transverse_energy(W_gen, kt_gen) + 0.05, 0.25, 5.0)

# Silicon (001) film, channel along <110>; rough typical masses
ml, mt = 0.92, 0.19
film, L, V0, E, ky = 5.0, 6.0, 0.25, 0.13, 0.30
kz = np.pi / film
kt = np.array([ky, kz])
axis = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
W = np.eye(3) / mt + (1 / ml - 1 / mt) * np.outer(axis, axis)
M = np.linalg.inv(W)
mx = 1 / W[0, 0]
assert abs(mx - 2 * ml * mt / (ml + mt)) < 1e-12
assert abs(M[0, 0] - (ml + mt) / 2) < 1e-12
Et, b, q, kappa, T = check_valley(W, kt, E, V0, L)
Ex = E - Et


def flat(x):
    return V0


# Slope of ln T with length selects 1/W_xx and rejects M_xx
T_long = scatter(W, kt, E, flat, L + 2)[0]
slope = -np.log(T_long / T) / 2
kappa_wrong = np.sqrt(M[0, 0] * (V0 - Ex) / C)
assert abs(slope / (2 * kappa) - 1) < 1e-5
assert abs(slope / (2 * kappa_wrong) - 1) > 0.1
T_wrong = flat_T(M[0, 0], Ex, V0, L)

# Reversing ky leaves T unchanged
T_rev = scatter(W, np.array([-ky, kz]), E, flat, L)[0]
assert abs(T_rev / T - 1) < 1e-6

# Control: remove off-diagonal elements at fixed Ex, then at fixed E
W0 = np.diag(np.diag(W))
Et0 = transverse_energy(W0, kt)
shift = C * (W[0, 1:] @ kt)**2 / W[0, 0]
assert abs(Et0 - Et - shift) < 1e-12
T_same_Ex = scatter(W0, kt, Ex + Et0, flat, L)[0]
T_same_E = scatter(W0, kt, E, flat, L)[0]
assert abs(T_same_Ex / T - 1) < 1e-6
assert abs(T_same_E / T - 1) > 0.02


# Rounded barrier, also with lowered drain: still only a phase at fixed Ex
def rounded(x):
    return 4 * V0 * (x / L) * (1 - x / L)


VD = 0.5
for drain in (0.0, -VD):
    t1, a1 = scatter(W, kt, E, rounded, L, drain)
    t0, a0 = scatter(W0, kt, Ex + Et0, rounded, L, drain)
    assert abs(t1 / t0 - 1) < 1e-6
    assert abs(a1 / (a0 * np.exp(-1j * b * L)) - 1) < 1e-6
T_round = scatter(W, kt, E, rounded, L)[0]
T_coarse = scatter(W, kt, E, rounded, L, rtol=1e-7)[0]
conv = abs(T_coarse / T_round - 1)
assert conv < 1e-4
T_drain = scatter(W, kt, E, flat, L, -VD)[0]

# Untilted valleys (long axis normal to the film), same E and ky,
# lowest subband only
W2 = np.diag([1 / mt, 1 / mt, 1 / ml])
Et2 = transverse_energy(W2, kt)
T2 = scatter(W2, kt, E, flat, L)[0]

# Nonparabolic estimate: C k.W.k = e(1 + alpha e), e = E - V,
# with phi' taken as continuous at the steps; T_np depends on this matching
alpha = 0.5
Ex_np = E * (1 + alpha * E) - Et
gap_np = Et - (E - V0) * (1 + alpha * (E - V0))
kappa_np = np.sqrt(mx * gap_np / C)
T_np = abs(flat_amplitude(np.sqrt(mx * Ex_np / C), kappa_np, L))**2

# Oxide penetration: finite wall instead of hard wall (rough values)
wall, m_ox = 3.1, 0.5


def wall_match(k):
    decay = np.sqrt(m_ox * (wall - C * k * k / mt) / C)
    return k / mt * np.sin(k * film / 2) - decay / m_ox * np.cos(k * film / 2)


kz_soft = brentq(wall_match, 1e-6, kz)
T_soft = scatter(W, np.array([ky, kz_soft]), E, flat, L)[0]

# Share of the current in this mode carried below the barrier top, drain empty
EF = 0.10


def share(temp, fermi=True):
    kT = sc.k * temp / sc.e
    n = 60000
    e = (np.arange(n) + 0.5) * (V0 + 0.8) / n
    u = (e + Et - EF) / kT
    occ = np.exp(-np.logaddexp(0, u)) if fermi else np.exp(-u)
    w = flat_T(mx, e, V0, L) * occ
    return w[e < V0].sum() / w.sum()


def out(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


out("longitudinal valley mass ml", ml, "m0", ".2f")
out("transverse valley mass mt", mt, "m0", ".2f")
out("film thickness", film, "nm", ".1f")
out("barrier length L", L, "nm", ".1f")
out("barrier height V0", V0, "eV", ".2f")
out("total energy E above source bulk band edge", E, "eV", ".2f")
out("ky", ky, "1/nm", ".2f")
out("kz = pi/film", kz, "1/nm")
out("C = hbar^2/2m0", C, "eV nm^2", ".6f")
out("W_xx", W[0, 0], "1/m0")
out("W_xy", W[0, 1], "1/m0")
out("tunnelling mass 1/W_xx", mx, "m0")
out("mass-tensor element M_xx", M[0, 0], "m0")
out("film energy from kz", C * kz**2 / mt * 1e3, "meV", ".2f")
out("energy from ky", C * ky**2 / M[1, 1] * 1e3, "meV", ".2f")
out("transverse energy Et", Et * 1e3, "meV", ".2f")
out("longitudinal energy Ex", Ex * 1e3, "meV", ".2f")
out("lowering of Et by off-diagonal element", shift * 1e3, "meV", ".2f")
out("b", b, "1/nm")
out("added phase -bL", -b * L, "rad")
out("lead wavenumber q", q, "1/nm")
out("kappa", kappa, "1/nm")
out("kappa L", kappa * L, "", ".3f")
out("T, original equation", T, "", ".4e")
out("T, closed form", flat_T(mx, Ex, V0, L), "", ".4e")
out("T with ky reversed", T_rev, "", ".4e")
out("-d lnT/dL from L to L+2 nm", slope, "1/nm")
out("2 kappa", 2 * kappa, "1/nm")
out("kappa if M_xx were used", kappa_wrong, "1/nm")
out("T if M_xx were used", T_wrong, "", ".4e")
out("true T / T with M_xx", T / T_wrong, "", ".1f")
out("T, W_xy removed at same Ex", T_same_Ex, "", ".4e")
out("T, W_xy removed at same E", T_same_E, "", ".4e")
out("ratio to true T, W_xy removed at same E", T_same_E / T, "", ".3f")
out("untilted valleys, lowest subband: Et", Et2 * 1e3, "meV", ".2f")
out("untilted valleys, lowest subband: T", T2, "", ".4e")
out("untilted valleys, lowest subband: T / tilted T", T2 / T, "", ".1f")
out("nonparabolicity alpha (rough)", alpha, "1/eV", ".1f")
out("nonparabolic kappa", kappa_np, "1/nm")
out("nonparabolic T / parabolic T, phi' continuous", T_np / T, "", ".2f")
out("oxide wall height (rough)", wall, "eV", ".1f")
out("oxide mass (rough)", m_ox, "m0", ".1f")
out("film energy with finite wall", C * kz_soft**2 / mt * 1e3, "meV", ".2f")
out("finite-wall T / hard-wall T", T_soft / T, "", ".2f")
out("rounded-barrier T", T_round, "", ".4e")
out("rounded T / flat T", T_round / T, "", ".1f")
out("rounded T relative shift, rtol 1e-7 to 1e-10", conv, "", ".1e")
out("drain lowering", VD, "eV", ".1f")
out("flat-barrier T with only the drain lead lowered / T", T_drain / T, "", ".2f")
out("source Fermi level above bulk band edge", EF, "eV", ".2f")
out("share below barrier top, 300 K, Fermi", share(300), "", ".3f")
out("share below barrier top, 300 K, Boltzmann", share(300, False), "", ".3f")
out("share below barrier top, 77 K, Fermi", share(77), "", ".5f")
out("share below barrier top, 77 K, Boltzmann", share(77, False), "", ".5f")
print("all good")
```

Running it gives:

```
longitudinal valley mass ml: 0.92 m0
transverse valley mass mt: 0.19 m0
film thickness: 5.0 nm
barrier length L: 6.0 nm
barrier height V0: 0.25 eV
total energy E above source bulk band edge: 0.13 eV
ky: 0.30 1/nm
kz = pi/film: 0.6283 1/nm
C = hbar^2/2m0: 0.038100 eV nm^2
W_xx: 3.1751 1/m0
W_xy: -2.0881 1/m0
tunnelling mass 1/W_xx: 0.3150 m0
mass-tensor element M_xx: 0.5550 m0
film energy from kz: 79.16 meV
energy from ky: 6.18 meV
transverse energy Et: 85.34 meV
longitudinal energy Ex: 44.66 meV
lowering of Et by off-diagonal element: 4.71 meV
b: -0.1973 1/nm
added phase -bL: 1.1838 rad
lead wavenumber q: 0.6076 1/nm
kappa: 1.3029 1/nm
kappa L: 7.817
T, original equation: 3.8075e-07
T, closed form: 3.8075e-07
T with ky reversed: 3.8075e-07
-d lnT/dL from L to L+2 nm: 2.6057 1/nm
2 kappa: 2.6057 1/nm
kappa if M_xx were used: 1.7295 1/nm
T if M_xx were used: 2.2761e-09
true T / T with M_xx: 167.3
T, W_xy removed at same Ex: 3.8075e-07
T, W_xy removed at same E: 2.9153e-07
ratio to true T, W_xy removed at same E: 0.766
untilted valleys, lowest subband: Et: 34.40 meV
untilted valleys, lowest subband: T: 1.0101e-04
untilted valleys, lowest subband: T / tilted T: 265.3
nonparabolicity alpha (rough): 0.5 1/eV
nonparabolic kappa: 1.2798 1/nm
nonparabolic T / parabolic T, phi' continuous: 1.50
oxide wall height (rough): 3.1 eV
oxide mass (rough): 0.5 m0
film energy with finite wall: 58.44 meV
finite-wall T / hard-wall T: 2.96
rounded-barrier T: 3.8856e-05
rounded T / flat T: 102.1
rounded T relative shift, rtol 1e-7 to 1e-10: 4.7e-08
drain lowering: 0.5 eV
flat-barrier T with only the drain lead lowered / T: 1.16
source Fermi level above bulk band edge: 0.10 eV
share below barrier top, 300 K, Fermi: 0.115
share below barrier top, 300 K, Boltzmann: 0.117
share below barrier top, 77 K, Fermi: 1.00000
share below barrier top, 77 K, Boltzmann: 1.00000
all good
```
